# Band offsets from superlattice potentials by the double macroscopic average: a program that tests the result

```python
"""Double macroscopic average of a superlattice potential.

Result under test: averaging the planar potential energy V(z) over windows of
lengths a and b (the plane spacings of materials A and B) gives flat plateaus
whose difference is the electrostatic step V_B - V_A. Adding the bulk band
edges, each measured from its own mean potential, gives the band offset.

Symbols: z in nm, V in eV (electron potential energy), rho in e/nm^3,
V'' = K rho with K = e/eps0; N = ionic charge per plane area (e/nm^2);
s_ion, s_A, s_B = Gaussian widths of ionic and electronic charge;
q = charge moved between interface planes; sigma = interface sheet charge.
The data are synthetic; only the spacings and N resemble Si and strained Ge.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

K = const.e / const.epsilon_0 * 1e9                      # eV nm
C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18     # eV nm^2
a, b = 0.136, 0.146
N, s_ion, s_A, s_B = 27.0, 0.020, 0.050, 0.055
q, s_q = 0.06, 0.050
planes = 20


def gaussian(z, centre, width, L):
    total = np.zeros_like(z)
    for image in (-1, 0, 1):
        x = z - centre - image * L
        total += np.exp(-x**2 / (2 * width**2))
    return total / (width * np.sqrt(2 * np.pi))


def superlattice(n=planes, spacing_b=b, grid=1024, sigma=0.0):
    """Charge on a real grid, then Poisson's equation by FFT."""
    z1 = n * a
    L = z1 + n * spacing_b
    z = np.arange(grid) * L / grid
    rho = np.zeros(grid)
    for j in range(n):
        for centre, width in (((j + 0.5) * a, s_A),
                              (z1 + (j + 0.5) * spacing_b, s_B)):
            rho += N * (gaussian(z, centre, s_ion, L)
                        - gaussian(z, centre, width, L))
    for centre in (a / 2, z1 - a / 2):
        rho += q * gaussian(z, centre, s_q, L)
    for centre in (z1 + spacing_b / 2, L - spacing_b / 2):
        rho -= q * gaussian(z, centre, s_q, L)
    rho += sigma * (gaussian(z, z1, s_q, L) - gaussian(z, 0.0, s_q, L))
    G = 2 * np.pi * np.fft.fftfreq(grid, L / grid)
    rho_G = np.fft.fft(rho) / grid
    V_G = np.zeros(grid, complex)
    V_G[1:] = -K * rho_G[1:] / G[1:]**2
    return {"G": G, "V": V_G, "L": L, "z1": z1,
            "mid_A": z1 / 2, "mid_B": (z1 + L) / 2}


def value(pot, z, l1=0.0, l2=0.0):
    """Potential at z after windows l1 and l2 (zero means no window)."""
    G = pot["G"]
    filtered = (pot["V"] * np.sinc(G * l1 / (2 * np.pi))
                * np.sinc(G * l2 / (2 * np.pi)))
    z = np.atleast_1d(z)
    return (np.exp(1j * np.outer(z, G)) @ filtered).real


def centre_step(pot, spacing_b=b):
    v = value(pot, [pot["mid_A"], pot["mid_B"]], a, spacing_b)
    return v[1] - v[0]


def kernel_average(f, z, l1, l2):
    """Double average from its definition: quadrature with the trapezoid."""
    nodes, weights = np.polynomial.legendre.leggauss(60)
    outer, inner = (l1 + l2) / 2, abs(l1 - l2) / 2
    total = 0.0
    for lo, hi in ((-outer, -inner), (-inner, inner), (inner, outer)):
        x = (hi + lo) / 2 + (hi - lo) / 2 * nodes
        overlap = np.minimum(min(l1, l2), outer - np.abs(x))
        total += (hi - lo) / 2 * np.sum(weights * overlap * f(z + x))
    return total / (l1 * l2)


def moment_mean(width, spacing):
    return K * N * (s_ion**2 - width**2) / (2 * spacing)


def predicted_step(spacing_b=b):
    return (moment_mean(s_B, spacing_b) - moment_mean(s_A, a)
            + K * q * (a + spacing_b) / 2)


# --- step and filter -----------------------------------------------------
pot = superlattice()
step = centre_step(pot)
plateau_A, plateau_B = value(pot, [pot["mid_A"], pot["mid_B"]], a, b)
assert abs(step - predicted_step()) < 1e-8
for z in (pot["mid_A"] + 0.03, pot["z1"] - 0.05, pot["z1"] + 0.11):
    direct = kernel_average(lambda x: value(pot, x), z, a, b)
    assert abs(direct - value(pot, z, a, b)[0]) < 1e-8

cells = {}
for name, period in (("A", a), ("B", b)):
    points = pot["mid_" + name] + period * np.arange(64) / 64
    cells[name] = value(pot, points)
assert abs(cells["B"].mean() - cells["A"].mean() - step) < 1e-8
grid_shift = centre_step(superlattice(grid=512)) - step
assert abs(grid_shift) < 1e-6


# --- ripple left by several window choices -------------------------------
def bulk_coefficients(width, period):
    m = np.fft.fftfreq(64, 1 / 64)
    G = 2 * np.pi * m / period
    coefs = np.zeros(64)
    coefs[1:] = (-K * N / (period * G[1:]**2)
                 * (np.exp(-G[1:]**2 * s_ion**2 / 2)
                    - np.exp(-G[1:]**2 * width**2 / 2)))
    return coefs


def half_range(v):
    return (v.max() - v.min()) / 2


def ripples(l1, l2):
    result = []
    for name, period, width in (("A", a, s_A), ("B", b, s_B)):
        x = period * np.arange(200) / 200
        measured = half_range(value(pot, pot["mid_" + name] + x, l1, l2))
        coefs = bulk_coefficients(width, period)
        series = np.zeros_like(x)
        for m in range(1, 20):
            G = 2 * np.pi * m / period
            factor = (np.sinc(G * l1 / (2 * np.pi))
                      * np.sinc(G * l2 / (2 * np.pi)))
            series += 2 * coefs[m] * factor * np.cos(G * (x - period / 2))
        assert abs(measured - half_range(series)) < 1e-7
        result.append(measured)
    return result


mean_l = (a + b) / 2
table = [("no window", 0.0, 0.0), ("a only", a, 0.0), ("b only", b, 0.0),
         ("a and b", a, b), ("(a+b)/2 twice", mean_l, mean_l),
         ("a and 1.01 b", a, 1.01 * b)]
ripple = {name: ripples(l1, l2) for name, l1, l2 in table}
assert max(ripple["a and b"]) < 1e-8
assert ripple["a only"][1] > 0.02 and ripple["b only"][0] > 0.02
assert max(ripple["(a+b)/2 twice"]) < 0.1 * ripple["b only"][0]

# --- layer thickness, slow tail, strain ----------------------------------
thin = {n: centre_step(superlattice(n=n)) - predicted_step()
        for n in (2, 4, 6, 8)}
assert abs(thin[8]) < 1e-6 and abs(thin[2]) > 100 * abs(thin[8])

tail, decay = 0.050, 0.30
half_A = pot["z1"] / 2


def slow_tail(x):
    return tail * np.cosh(x / decay) / np.cosh(half_A / decay)


tail_error = kernel_average(slow_tail, 0.0, a, b)
tail_formula = slow_tail(0.0)
for l in (a, b):
    tail_formula *= np.sinh(l / (2 * decay)) / (l / (2 * decay))
assert abs(tail_error - tail_formula) < 1e-12
assert tail_error <= slow_tail((a + b) / 2)

strained = centre_step(superlattice(spacing_b=1.01 * b), 1.01 * b)
assert abs(strained - predicted_step(1.01 * b)) < 1e-8

# --- internal field from charged interfaces ------------------------------
sigma, shift = 0.02, 0.05
polar = superlattice(sigma=sigma)
lines = {}
for name in "AB":
    mid = polar["mid_" + name]
    low, high = value(polar, [mid - 0.5, mid + 0.5], a, b)
    lines[name] = (mid, (low + high) / 2, high - low)
    centre_value = value(polar, mid, a, b)[0]
    assert abs(centre_value - (low + high) / 2) < 1e-8


def extrapolated_step(z):
    v = {s: lines[s][1] + lines[s][2] * (z - lines[s][0]) for s in "AB"}
    return v["B"] - v["A"]


polar_step = extrapolated_step(polar["z1"])
plane_shift = extrapolated_step(polar["z1"] + shift) - polar_step
assert abs(polar_step - step) < 1e-7
assert abs(centre_step(polar) - step) < 1e-7
assert abs(plane_shift - K * sigma * shift) < 1e-7


# --- band edges and offsets ----------------------------------------------
def lowest_level(coefs, period, k_fraction, cutoff):
    m = np.arange(-cutoff, cutoff + 1)
    H = np.array(coefs[m[:, None] - m[None, :]], dtype=complex)
    H += np.diag(C * (2 * np.pi * (m + k_fraction) / period)**2)
    return np.linalg.eigvalsh(H)[0]


edges, offsets = {}, {}
for label, k in (("bottom", 0.0), ("top", 0.5)):
    eps_A = lowest_level(bulk_coefficients(s_A, a), a, k, 12)
    eps_B = lowest_level(bulk_coefficients(s_B, b), b, k, 12)
    edges[label] = (eps_A, eps_B)
    offsets[label] = eps_B - eps_A + step
    raw_A = lowest_level(np.fft.fft(cells["A"]) / 64, a, k, 12)
    raw_B = lowest_level(np.fft.fft(cells["B"]) / 64, b, k, 12)
    assert abs(raw_B - raw_A - offsets[label]) < 1e-7

# --- square-well envelope model against the full superlattice ------------
depth = -offsets["bottom"]
assert depth > 0
well, barrier = planes * b, planes * a


def matching(k):
    kappa = np.sqrt(max(depth / C - k**2, 0.0))
    return k * np.tan(k * well / 2) - kappa * np.tanh(kappa * barrier / 2)


k_top = min(np.pi / well, np.sqrt(depth / C)) * (1 - 1e-9)
k_well = brentq(matching, 1e-6, k_top)
confinement = C * k_well**2
envelope_level = plateau_B + edges["bottom"][1] + confinement
full_level = lowest_level(pot["V"], pot["L"], 0.0, 120)
assert abs(full_level - envelope_level) < 0.005
penetration = 1 / np.sqrt(depth / C - k_well**2)

so_A, so_B = 0.04, 0.30          # rough spin-orbit splittings, Si and Ge
so_shift = (so_B - so_A) / 3

# --- output --------------------------------------------------------------
print(f"K = e/eps0: {K:.4f} eV nm")
print(f"spacings a, b: {a:.3f}, {b:.3f} nm; planes per layer: {planes}")
print(f"layer widths A, B: {barrier:.2f}, {well:.2f} nm")
print(f"ionic charge per plane N: {N:.1f} e/nm^2")
print(f"widths s_ion, s_A, s_B: {s_ion:.3f}, {s_A:.3f}, {s_B:.3f} nm")
print(f"moved charge q: {q:.3f} e/nm^2, its width: {s_q:.3f} nm")
print(f"moment-formula mean, A: {moment_mean(s_A, a):.4f} eV")
print(f"moment-formula mean, B: {moment_mean(s_B, b):.4f} eV")
print(f"interface dipole step: {K * q * mean_l:.4f} eV")
print(f"predicted step V_B - V_A: {predicted_step():.4f} eV")
print(f"plateau A, plateau B: {plateau_A:.4f}, {plateau_B:.4f} eV")
print(f"extracted step V_B - V_A: {step:.4f} eV")
print(f"extracted minus predicted: {step - predicted_step():.1e} eV")
print(f"step shift, grid 1024 to 512: {grid_shift:.1e} eV")
print("ripple (half of peak-to-peak) in A and B, meV:")
for name, _, _ in table:
    r_A, r_B = ripple[name]
    print(f"  {name}: {1e3 * r_A:.3f}, {1e3 * r_B:.3f}")
for n, err in thin.items():
    print(f"step error with {n} planes per layer: {1e3 * err:.4f} meV")
print(f"slow tail at interface: {1e3 * tail:.0f} meV, decay {decay:.2f} nm")
print(f"slow-tail error at centre of A: {1e3 * tail_error:.3f} meV")
print(f"step change for b larger by 1%: {1e3 * (strained - step):.1f} meV")
print(f"sheet charge sigma: {sigma:.3f} e/nm^2")
print(f"slope of V in A, B: {10 * lines['A'][2]:.3f}, "
      f"{10 * lines['B'][2]:.3f} MV/cm (times e)")
print(f"extrapolated step with field: {polar_step:.4f} eV")
print(f"step change, plane moved {shift:.2f} nm: {1e3 * plane_shift:.1f} meV")
for label in ("bottom", "top"):
    e_A, e_B = edges[label]
    print(f"band {label} above mean, A, B: {e_A:.4f}, {e_B:.4f} eV")
    print(f"band {label} offset E_B - E_A: {offsets[label]:.4f} eV")
print(f"envelope confinement energy in B: {1e3 * confinement:.2f} meV")
print(f"ground level, envelope model: {envelope_level:.4f} eV")
print(f"ground level, full superlattice: {full_level:.4f} eV")
print(f"level difference: {1e3 * (full_level - envelope_level):.2f} meV")
print(f"amplitude decay length in barrier: {penetration:.3f} nm")
print(f"rough spin-orbit splittings Si, Ge: {so_A:.2f}, {so_B:.2f} eV")
print(f"rough spin-orbit change of valence offset: {so_shift:.2f} eV")
print("OK")
```

Printed output:

```
K = e/eps0: 18.0951 eV nm
spacings a, b: 0.136, 0.146 nm; planes per layer: 20
layer widths A, B: 2.72, 2.92 nm
ionic charge per plane N: 27.0 e/nm^2
widths s_ion, s_A, s_B: 0.020, 0.050, 0.055 nm
moved charge q: 0.060 e/nm^2, its width: 0.050 nm
moment-formula mean, A: -3.7720 eV
moment-formula mean, B: -4.3921 eV
interface dipole step: 0.1531 eV
predicted step V_B - V_A: -0.4670 eV
plateau A, plateau B: 0.2419, -0.2251 eV
extracted step V_B - V_A: -0.4670 eV
extracted minus predicted: -2.8e-12 eV
step shift, grid 1024 to 512: 8.3e-13 eV
ripple (half of peak-to-peak) in A and B, meV:
  no window: 1971.001, 2289.916
  a only: 0.000, 167.016
  b only: 133.765, 0.000
  a and b: 0.000, 0.000
  (a+b)/2 twice: 2.467, 2.868
  a and 1.01 b: 0.000, 1.653
step error with 2 planes per layer: 2.0379 meV
step error with 4 planes per layer: -0.1440 meV
step error with 6 planes per layer: -0.0000 meV
step error with 8 planes per layer: -0.0000 meV
slow tail at interface: 50 meV, decay 0.30 nm
slow-tail error at centre of A: 1.094 meV
step change for b larger by 1%: 44.3 meV
sheet charge sigma: 0.020 e/nm^2
slope of V in A, B: -1.874, 1.745 MV/cm (times e)
extrapolated step with field: -0.4670 eV
step change, plane moved 0.05 nm: 18.1 meV
band bottom above mean, A, B: -0.0238, -0.0368 eV
band bottom offset E_B - E_A: -0.4801 eV
band top above mean, A, B: 19.3420, 16.4921 eV
band top offset E_B - E_A: -3.3169 eV
envelope confinement energy in B: 30.88 meV
ground level, envelope model: -0.2310 eV
ground level, full superlattice: -0.2313 eV
level difference: -0.24 meV
amplitude decay length in barrier: 0.291 nm
rough spin-orbit splittings Si, Ge: 0.04, 0.30 eV
rough spin-orbit change of valence offset: 0.09 eV
OK
```
